**Magnetic decay of He⁻ 1s2s2p ⁴P: selection rules and model lifetimes**

To first order in the Breit-Pauli interaction, ⁴P(5/2) decays into 1s² plus an f wave through the spin-spin interaction alone. For one configuration with common orbitals, |A| = α²|I_d − I_x|/(2√5) and Γ = 2π|A|². Here α is the fine-structure constant, I_d and I_x are the direct and exchange radial integrals, and ζ is the exponent of the Slater 2p orbital. The program builds the magnetic operators from Gaussian integrals between three-electron determinants. It asserts that the Coulomb and both spin-orbit couplings of J = 5/2 to an f function vanish, and that the spin-spin coupling agrees with the radial formula. It also asserts the nuclear limit of the spin-orbit integrals, the free-wave limit of the continuum solver, the quality of the Gaussian fits, and the longer life of J = 5/2 for all three exponents. At ζ = 0.4 the model lifetimes are about 155, 7.9 and 5.1 µs for J = 5/2, 3/2 and 1/2. With spin-spin alone at this exponent, J = 3/2 would live about 303 µs, so the f-wave barrier does not by itself explain the order found there. The model uses one configuration for the ion, so its lifetimes are estimates.

## Check in Python

```python
"""
Result under test: He- 1s2s2p 4P(J=5/2) reaches its only open channel,
1s^2 + f wave, through the spin-spin interaction alone, with amplitude
    |A| = alpha^2 |I_d - I_x| / (2 sqrt 5),    width = 2 pi |A|^2,
while J=3/2 and J=1/2 reach a p wave by all magnetic interactions.
I_d, I_x : direct and exchange radial integrals (function spin_spin_radial)
P(r)     : radial function r R(r); continuum waves are energy normalized
zeta     : exponent of the Slater 2p orbital, P = N r^2 exp(-zeta r)
Atomic units throughout; magnetic operators are stored without alpha^2.
"""
import itertools
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import gamma, spherical_jn, spherical_yn
from pyscf import gto, scf

Z = 2
release = 0.73                       # energy of the emitted electron, hartree
zetas = [0.3, 0.4, 0.5]
time_unit = physical_constants["atomic unit of time"][0]
hartree_ev = physical_constants["Hartree energy in eV"][0]
k = np.sqrt(2 * release)
step = 0.005
r = step * np.arange(1, 10001)


def cumulative(y):
    return cumulative_trapezoid(y, r, initial=0)


def primitives(l, exponents):
    """Columns: normalized Gaussian radial functions P(r)."""
    a = np.asarray(exponents)
    norm = np.sqrt(2 * (2 * a) ** (l + 1.5) / gamma(l + 1.5))
    return norm * r[:, None] ** (l + 1) * np.exp(-np.outer(r**2, a))


# ---- bound s orbitals: Hartree-Fock 1s of He, frozen-core triplet 2s ----
s_trial = [0.02 * 2.7**n for n in range(9)]
mol_s = gto.M(atom="He 0 0 0", basis={"He": [[0, [e, 1.0]] for e in s_trial]},
              verbose=0)
s_exp = [float(mol_s.bas_exp(i)[0]) for i in range(mol_s.nbas)]
mf = scf.RHF(mol_s)
mf.conv_tol = 1e-13
mf.kernel()
assert mf.converged
c1s = mf.mo_coeff[:, 0]
coul, exch = mf.get_jk(mol_s, np.outer(c1s, c1s))
virtual = mf.mo_coeff[:, 1:]
e_virt, u_virt = np.linalg.eigh(
    virtual.T @ (mf.get_hcore() + coul - exch) @ virtual)
c2s = virtual @ u_virt[:, 0]
P1s = primitives(0, s_exp) @ c1s
P2s = primitives(0, s_exp) @ c2s


# ---- continuum waves in the static field of He 1s^2 ----
def outer_integral(y):
    c = cumulative(y)
    return c[-1] - c


static = -Z / r + 2 * (cumulative(P1s**2) / r + outer_integral(P1s**2 / r))


def continuum(l, potential):
    """Numerov solution, energy normalized, and its phase shift."""
    f = l * (l + 1) / r**2 + 2 * potential - 2 * release
    u = np.zeros_like(r)
    u[0], u[1] = r[0] ** (l + 1), r[1] ** (l + 1)
    g = 1 - step**2 * f / 12
    for n in range(1, len(r) - 1):
        u[n + 1] = ((12 - 10 * g[n]) * u[n] - g[n - 1] * u[n - 1]) / g[n + 1]
    pts = np.array([len(r) - 1, len(r) - 1 - int(np.pi / (2 * k * step))])
    x = k * r[pts]
    free = np.column_stack([x * spherical_jn(l, x), -x * spherical_yn(l, x)])
    a, b = np.linalg.solve(free, u[pts])
    sign = 1.0 if a >= 0 else -1.0
    return (sign * u / np.hypot(a, b) * np.sqrt(2 / (np.pi * k)),
            np.arctan2(sign * b, sign * a))


for l in (1, 3):
    numeric, _ = continuum(l, np.zeros_like(r))
    exact = np.sqrt(2 / (np.pi * k)) * k * r * spherical_jn(l, k * r)
    assert np.max(abs(numeric - exact)) < 2e-3
P_p, phase_p = continuum(1, static)
P_f, phase_f = continuum(3, static)


def spin_spin_radial(Pf, P2p):
    w, v = P1s * P2s, P1s * P2p
    direct = trapezoid(Pf * P2p * (3 * cumulative(w) / r**3 - w / r**2), r)
    exchange = trapezoid(
        Pf * P2s * (5 * cumulative(v * r) / r**4 - v / r**2), r)
    return direct, exchange


# ---- Gaussian expansions of the three 2p orbitals and of the p wave ----
p_exp = [0.015 * 1.55**n for n in range(15)]
Gp = primitives(1, p_exp)


def fit(target):
    return np.linalg.lstsq(Gp / r[:, None], target / r, rcond=1e-10)[0]


slater = [np.sqrt((2 * z) ** 5 / 24) * r**2 * np.exp(-z * r) for z in zetas]
p_coef = [fit(P) for P in slater] + [fit(P_p * np.exp(-(r / 12) ** 8))]
p_norm = [np.sqrt(trapezoid((Gp @ c) ** 2, r)) for c in p_coef]
P2p_all = [Gp @ c / n for c, n in zip(p_coef, p_norm)][:3]
wave_norm = p_norm[3]                # the integral code normalizes to one

# one shell per l; the third s function is a point-like charge at the nucleus
s_shell = [0] + [[e, float(a), float(b), 0.0]
                 for e, a, b in zip(s_exp, c1s, c2s)] + [[1e6, 0.0, 0.0, 1.0]]
p_shell = [1] + [[e] + [float(c[i]) for c in p_coef]
                 for i, e in enumerate(p_exp)]
f_exp = 0.3                          # localized f function for the tests
mol = gto.M(atom="He 0 0 0", verbose=0,
            basis={"He": [s_shell, p_shell, [3, [f_exp, 1.0]]]})
nao = mol.nao
assert nao == 22
POINT = 2
overlap = mol.intor("int1e_ovlp")
hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e", aosym="s1").reshape((nao,) * 4)
shape = (3, 3) + (nao,) * 4
dd = mol.intor("int2e_ipip1", comp=9).reshape(shape)
d_d = mol.intor("int2e_ipvip1", comp=9).reshape(shape)
# curl[c] = integral of (grad i x grad j)_c (1/r12) k l
curl = np.array([d_d[1, 2] - d_d[2, 1], d_d[2, 0] - d_d[0, 2],
                 d_d[0, 1] - d_d[1, 0]])
curl *= np.sign(curl[2][3, 4, POINT, POINT])   # fixes derivative order
# tensor[a,b] = integral of i j (d_a d_b 1/r12) k l, made traceless
tensor = (dd + dd.transpose(0, 1, 3, 2, 4, 5) + d_d
          + d_d.transpose(1, 0, 2, 3, 4, 5))
trace = (tensor[0, 0] + tensor[1, 1] + tensor[2, 2]) / 3
for a in range(3):
    tensor[a, a] -= trace

# nuclear limit: the point charge must reproduce <r^-3> = zeta^3/3
for q, z in enumerate(zetas):
    value = curl[2][3 + 3 * q, 4 + 3 * q, POINT, POINT]
    assert abs(value / (z**3 / 3) - 1) < 0.02

# ---- three-electron determinants ----
one = np.eye(2)
spin = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.array([[1, 0], [0, -1]]) / 2]
orbital = np.zeros((3, 3, 3), complex)
for a, b, c in itertools.permutations(range(3)):
    orbital[a, b, c] = -1j * np.linalg.det(np.eye(3)[[a, b, c]])


def embed(s1, s2, lp, s3):
    return np.kron(np.kron(np.kron(s1, s2), lp), s3)


i3 = np.eye(3)
S_op = [embed(s, one, i3, one) + embed(one, s, i3, one)
        + embed(one, one, i3, s) for s in spin]
J_op = [S + embed(one, one, l, one) for S, l in zip(S_op, orbital)]
S2 = sum(S @ S for S in S_op)
J2 = sum(J @ J for J in J_op)


def quartet(J):
    """4P_J state with M = J on the 24 determinants of 1s2s2p."""
    e = np.eye(24)
    parts = [S2 - 3.75 * e, J2 - J * (J + 1) * e, J_op[2] - J * e]
    val, vec = np.linalg.eigh(sum(A @ A for A in parts))
    assert val[0] < 1e-10 < 1e-3 < val[1]
    return vec[:, 0]


def spin_orbital(X, s1, s2):
    m = 2 * X.shape[0]
    return np.einsum("ijkl,su,tv->isktjulv", X, s1, s2,
                     optimize=True).reshape(m, m, m, m)


def matrix(G, S, bras, kets):
    """Two-body operator between determinants, by Laplace expansion."""
    out = np.zeros((len(bras), len(kets)), complex)
    for i, I in enumerate(bras):
        for j, K in enumerate(kets):
            for x in range(3):
                for y in range(3):
                    s = S[I[x], K[y]]
                    if abs(s) < 1e-13:
                        continue
                    a, b = I[:x] + I[x + 1:]
                    c, d = K[:y] + K[y + 1:]
                    out[i, j] += (-1) ** (x + y) * s * (
                        G[a, b, c, d] - G[a, b, d, c])
    return out


# orbital order in each model: 1s, 2s, 2p(3), p wave(3), f(7)
initial = [(s1, 2 + s2, 2 * (2 + c) + s3) for s1 in (0, 1) for s2 in (0, 1)
           for c in range(3) for s3 in (0, 1)]
final_p = [(0, 1, 2 * (5 + c) + s) for c in range(3) for s in (0, 1)]
final_f = [(0, 1, 2 * (8 + c) + s) for c in range(7) for s in (0, 1)]
levels = {"5/2": 2.5, "3/2": 1.5, "1/2": 0.5}
states = {name: quartet(J) for name, J in levels.items()}


def lifetime_us(amplitude_size):
    width = 2 * np.pi * fine_structure**4 * amplitude_size**2
    return time_unit / width * 1e6


results = []
for q, zeta in enumerate(zetas):
    keep = ([0, 1] + [3 + 3 * q + c for c in range(3)]
            + [12 + c for c in range(3)] + list(range(15, 22)))
    block = np.ix_(keep, keep, keep, keep)
    S = np.kron(overlap[np.ix_(keep, keep)], one)

    def one_body(h):
        return 0.5 * (np.einsum("ac,bd->abcd", h, S)
                      + np.einsum("ac,bd->abcd", S, h))

    G_coulomb = spin_orbital(eri[block], one, one)
    G_full = G_coulomb + one_body(np.kron(hcore[np.ix_(keep, keep)], one))
    h_so = sum(np.kron(-0.5j * Z * curl[c][:, :, POINT, POINT]
                       [np.ix_(keep, keep)], spin[c]) for c in range(3))
    half = sum(0.5j * (spin_orbital(curl[c][block], spin[c], one)
                       + 2 * spin_orbital(curl[c][block], one, spin[c]))
               for c in range(3))
    magnetic = {
        "nuclear spin-orbit": one_body(h_so),
        "two-electron spin-orbit": half + half.transpose(1, 0, 3, 2),
        "spin-spin": -sum(spin_orbital(tensor[a, b][block], spin[a], spin[b])
                          for a in range(3) for b in range(3))}

    # selection rules, from the operators themselves
    to_f = {n: np.linalg.norm(matrix(G, S, final_f, initial) @ states["5/2"])
            for n, G in magnetic.items()}
    to_f["Coulomb"] = np.linalg.norm(
        matrix(G_coulomb, S, final_f, initial) @ states["5/2"])
    for name, size in to_f.items():
        if name != "spin-spin":
            assert size < 1e-6 * to_f["spin-spin"], name
    P_test = primitives(3, [f_exp])[:, 0]
    d_test, x_test = spin_spin_radial(P_test, P2p_all[q])
    formula = abs(d_test - x_test) / (2 * np.sqrt(5))
    assert abs(formula / to_f["spin-spin"] - 1) < 2e-3

    H_dd = matrix(G_full, S, initial, initial)
    H_fd = matrix(G_full, S, final_p, initial) * wave_norm
    E0 = np.vdot(states["5/2"], H_dd @ states["5/2"]).real
    # pseudo-inverse drops the degenerate quartet and keeps both doublets
    resolvent = np.linalg.pinv(E0 * np.eye(24) - H_dd, rcond=1e-7)
    spectrum = np.linalg.eigvalsh(H_dd) - E0
    gaps = spectrum[abs(spectrum) > 1e-7]
    assert len(gaps) == 12
    direct_m = {n: matrix(G, S, final_p, initial) * wave_norm
                for n, G in magnetic.items()}
    mixing_m = {n: H_fd @ resolvent @ matrix(G, S, initial, initial)
                for n, G in magnetic.items()}
    parts = {J: {n: (direct_m[n] @ v, mixing_m[n] @ v) for n in magnetic}
             for J, v in states.items()}
    total = {J: sum(a + b for a, b in p.values()) for J, p in parts.items()}
    scale = np.linalg.norm(total["3/2"])
    for J, v in states.items():
        assert np.linalg.norm(H_fd @ v) < 1e-7      # Coulomb: all J forbidden
    assert np.linalg.norm(total["5/2"]) < 1e-6 * scale   # no p wave for 5/2
    assert np.linalg.norm(
        parts["3/2"]["two-electron spin-orbit"][0]) > 1e-3 * scale

    # Gaussian p wave against the grid wave in the Coulomb integrals
    w, v = P1s * P2s, P1s * P2p_all[q]
    grid_d = trapezoid(P_p * P2p_all[q] * (cumulative(w) / r
                                           + outer_integral(w / r)), r)
    grid_x = trapezoid(P_p * P2s * (cumulative(v * r) / r**2
                                    + r * outer_integral(v / r**2)), r) / 3
    gauss_d = eri[0, 1, 12, 3 + 3 * q] * wave_norm
    gauss_x = eri[0, 3 + 3 * q, 12, 1] * wave_norm
    fit_error = max(abs(grid_d - gauss_d), abs(grid_x - gauss_x)) / max(
        abs(grid_d), abs(grid_x))
    assert fit_error < 0.05

    I_d, I_x = spin_spin_radial(P_f, P2p_all[q])
    amp_f = abs(I_d - I_x) / (2 * np.sqrt(5))
    tau = {"5/2": lifetime_us(amp_f)}
    for J in ("3/2", "1/2"):
        tau[J] = lifetime_us(np.linalg.norm(total[J]))
        assert tau["5/2"] > tau[J]
    results.append(dict(zeta=zeta, I_d=I_d, I_x=I_x, amp_f=amp_f, tau=tau,
                        parts=parts, total=total, gaps=gaps, to_f=to_f,
                        formula=formula, fit_error=fit_error))

# ---- report ----
print(f"He Hartree-Fock energy: {mf.e_tot:.4f} hartree")
print(f"frozen-core 2s orbital energy: {e_virt[0]:.4f} hartree")
print(f"released energy (chosen): {release:.2f} hartree"
      f" = {release * hartree_ev:.2f} eV")
print(f"wave number k: {k:.4f} 1/bohr")
print(f"phase shifts: p {phase_p:.4f} rad, f {phase_f:.5f} rad")
for R in (1.0, 2.0, 3.0):
    inside = r <= R
    wp = trapezoid(P_p[inside] ** 2, r[inside])
    wf = trapezoid(P_f[inside] ** 2, r[inside])
    print(f"weight inside {R:.0f} bohr: p {wp:.3e}, f {wf:.3e} 1/hartree,"
          f" p/f {wp / wf:.1f}")
mid = results[1]
print("Test, J=5/2 to a localized f function, zeta 0.4 (units alpha^2 a.u.):")
for name, size in mid["to_f"].items():
    print(f"  {name}: {size:.3e}")
print(f"  radial formula for spin-spin: {mid['formula']:.3e}")
print("Lifetimes in microseconds:")
for R in results:
    t = R["tau"]
    print(f"  zeta {R['zeta']:.1f}: J=5/2 {t['5/2']:.4g}, J=3/2 {t['3/2']:.4g},"
          f" J=1/2 {t['1/2']:.4g}")
    print(f"    ratios to J=5/2: {t['5/2'] / t['3/2']:.1f} (3/2),"
          f" {t['5/2'] / t['1/2']:.1f} (1/2)")
print("Details for zeta 0.4 (amplitudes in units alpha^2 a.u.):")
print(f"  I_d {mid['I_d']:.5e}, I_x {mid['I_x']:.5e} a.u.")
print(f"  J=5/2 f-wave amplitude {mid['amp_f']:.4e}")
width = 2 * np.pi * fine_structure**4 * mid["amp_f"] ** 2
print(f"  J=5/2 width {width:.3e} hartree")
print(f"  2P terms above 4P: {mid['gaps'].min():.4f} and"
      f" {mid['gaps'].max():.4f} hartree")
for J in ("3/2", "1/2"):
    size = np.linalg.norm(mid["total"][J])
    unit = mid["total"][J] / size
    print(f"  J={J} p-wave amplitude {size:.4e}, made of")
    for name, (a, b) in mid["parts"][J].items():
        print(f"    {name}: direct {np.vdot(unit, a).real:+.3e},"
              f" via 2P {np.vdot(unit, b).real:+.3e}")
    ss = np.linalg.norm(sum(mid["parts"][J]["spin-spin"]))
    print(f"    lifetime with spin-spin alone: {lifetime_us(ss):.4g}"
          " microseconds")
print(f"largest Gaussian fit error: "
      f"{max(R['fit_error'] for R in results):.1e} (relative)")
print("all good")
```

It prints:

```
He Hartree-Fock energy: -2.8595 hartree
frozen-core 2s orbital energy: -0.1899 hartree
released energy (chosen): 0.73 hartree = 19.86 eV
wave number k: 1.2083 1/bohr
phase shifts: p 0.0904 rad, f 0.00138 rad
weight inside 1 bohr: p 3.168e-02, f 2.336e-05 1/hartree, p/f 1356.0
weight inside 2 bohr: p 3.982e-01, f 7.367e-03 1/hartree, p/f 54.1
weight inside 3 bohr: p 8.926e-01, f 1.386e-01 1/hartree, p/f 6.4
Test, J=5/2 to a localized f function, zeta 0.4 (units alpha^2 a.u.):
  nuclear spin-orbit: 7.690e-49
  two-electron spin-orbit: 4.147e-18
  spin-spin: 5.930e-03
  Coulomb: 7.142e-33
  radial formula for spin-spin: 5.930e-03
Lifetimes in microseconds:
  zeta 0.3: J=5/2 427.8, J=3/2 33.59, J=1/2 19.69
    ratios to J=5/2: 12.7 (3/2), 21.7 (1/2)
  zeta 0.4: J=5/2 155, J=3/2 7.913, J=1/2 5.1
    ratios to J=5/2: 19.6 (3/2), 30.4 (1/2)
  zeta 0.5: J=5/2 76.02, J=3/2 2.41, J=1/2 1.697
    ratios to J=5/2: 31.5 (3/2), 44.8 (1/2)
Details for zeta 0.4 (amplitudes in units alpha^2 a.u.):
  I_d -5.93632e-03, I_x 7.30049e-03 a.u.
  J=5/2 f-wave amplitude 2.9598e-03
  J=5/2 width 1.561e-13 hartree
  2P terms above 4P: 0.0419 and 0.1120 hartree
  J=3/2 p-wave amplitude 1.3099e-02, made of
    nuclear spin-orbit: direct -3.621e-33, via 2P +2.864e-03
    two-electron spin-orbit: direct +1.115e-02, via 2P +1.206e-03
    spin-spin: direct -2.198e-03, via 2P +8.204e-05
    lifetime with spin-spin alone: 303.1 microseconds
  J=1/2 p-wave amplitude 1.6315e-02, made of
    nuclear spin-orbit: direct +5.929e-34, via 2P +1.811e-03
    two-electron spin-orbit: direct +7.049e-03, via 2P +7.628e-04
    spin-spin: direct +6.952e-03, via 2P -2.594e-04
    lifetime with spin-spin alone: 30.31 microseconds
largest Gaussian fit error: 5.0e-05 (relative)
all good
```
